A field-insensitive hyperfine qubit in an ion of the ⁹Be⁺ kind at 11.9 mT

PROBLEM

A model ion of the ⁹Be⁺ kind sits in a static field B > 0 along z. Its ground level has assumed angular momenta J = 1/2 and I = 3/2. The Hamiltonian is

H = hA I·J + μB B (gJ Jz + gI Iz),

with I and J in units of ħ. Both g-factors multiply the Bohr magneton μB, so a positive gI means a nuclear moment opposite to the nuclear spin.

Data:
  assumed hyperfine constant A = −625 MHz
  assumed electronic factor gJ = 2.002
  assumed nuclear factor gI = 4.3 × 10⁻⁴
  applied field B = 11.9 mT
  field error δB = 0.001 mT

States are labelled (F, m), where F is the zero-field quantum number and m = mI + mJ.

(a) Derive the energies in the field.
(b) Find the fields at which the Δm = 0 lines and the line (1,−1)–(2,+1) are stationary.
(c) Show that the line (2,0)–(1,+1) has a turning point near 11.9 mT, and find its field and frequency.
(d) Find the frequency shift that δB causes at the turning point and at 11.9 mT. Compare it with the shift of the line (2,0)–(1,0).

The numerical results belong to this model with its assumed parameters.

SOLUTION

Step 1. Reduce the problem to two states

H commutes with Fz = Iz + Jz, so m is conserved. For |m| ≤ I − 1/2, two product states share the same m: one with mJ = +1/2, mI = m − 1/2, and one with mJ = −1/2, mI = m + 1/2.

Pause and predict: which part of I·J connects these two states?

Write I·J = Iz Jz + (I₊J₋ + I₋J₊)/2. The ladder terms connect them, with matrix element

W = (hA/2) √[(I + 1/2)² − m²].

The diagonal elements have the mean

M = −hA/4 + gI μB m B

and half the difference

d = hAm/2 + (gJ − gI) μB B/2.

The eigenvalues are M ± √(d² + W²). Define

D = A(I + 1/2),  q = m/(I + 1/2),  x = (gJ − gI) μB B/(hD).

Then d = (hD/2)(q + x) and W² = (hD/2)²(1 − q²). The sum of squares is (hD/2)²(1 + 2qx + x²), which gives the Breit-Rabi formula for |m| ≤ I − 1/2:

E(I ± 1/2, m) = −hD/[2(2I + 1)] + gI μB m B ± (hD/2) √(1 + 2qx + x²).

The upper sign belongs to F = I + 1/2, also for negative D. At B = 0 it gives hAI/2, the value of hA I·J for that F. The radicand equals (x + q)² + 1 − q², which is positive for |q| < 1, so the two levels never meet and the labels persist.

For m = ±(I + 1/2) there is a single product state, with mJ = ±1/2 and mI = ±I. It belongs to F = I + 1/2, and its energy is the diagonal element of H:

E(I + 1/2, ±(I + 1/2)) = hAI/2 ± μB B (gJ/2 + gI I).

Step 2. Put in the scales

For I = 3/2, A = D/2 and q = m/2. The zero-field splitting is

ν₀ = |D| = 1250 MHz.

Pause and predict: what is the sign of x in this ion?

A is negative while gJ − gI and B are positive, so x is negative. Write x = −B/Bs, with the field scale

Bs = hν₀/[(gJ − gI) μB].

With μB/h = 13.996 MHz/mT this is Bs = 44.620 mT. At the applied field, x = −0.2667.

The direct nuclear term needs one more ratio,

γ = gI/(gJ − gI) = 2.15 × 10⁻⁴.

Since μB B/h = Dx/(gJ − gI), the nuclear term gI μB m B equals hDγmx. Every energy difference is therefore hD times a function of x and γ. Where that function is positive, the transition frequency is ν₀ times it.

Step 3. Lines with Δm = 0

The nuclear terms cancel between two states of equal m:

ν = ν₀ √(1 + 2qx + x²) = ν₀ √[(x + q)² + 1 − q²].

Pause and predict: where is this smallest?

The square (x + q)² vanishes at x = −q. Hence

x = −m/(I + 1/2),  ν = ν₀ √[1 − m²/(I + 1/2)²].

For m = 0 the turning point is at zero field. For x² ≪ 1 the line shifts by ν₀x²/2. At 11.9 mT this quadratic term is 44.5 MHz, while the full root gives 43.7 MHz.

For m = +1 the turning point is at x = −1/2, which is B = Bs/2 = 22.3 mT, with ν = (√3/2)ν₀ = 1082.5 MHz. For m = −1 it would need x = +1/2, a value that B > 0 does not supply here.

Step 4. The line (1,−1)–(2,+1)

The m values differ by 2, so a nuclear term 2γx remains:

ν/ν₀ = 2γx + (1/2)[√(1 + x + x²) + √(1 − x + x²)].

Pause and predict: which power of x survives first when the two roots are added?

The linear terms cancel. Each root contributes 3x²/8 at second order, so for small x

ν/ν₀ ≈ 1 + 2γx + 3x²/8.

Setting the derivative 2γ + 3x/4 to zero gives

x = −(8/3)γ = −(8/3) gI/(gJ − gI).

This x is negative, as the ion requires. The field is B = (8/3)γBs = 0.0256 mT.

The turning points found so far lie at zero field, at 0.0256 mT and at 22.3 mT. None of them is near 11.9 mT, so a line with |Δm| = 1 comes next.

Step 5. The line (2,0)–(1,+1)

Subtracting the two energies gives

ν/ν₀ = f(x) − γx,  f(x) = (1/2)[√(1 + x²) + √(1 + x + x²)].

First set γ = 0. The condition f′(x) = 0 reads

−x/√(1 + x²) = (x + 1/2)/√(1 + x + x²).

Pause and predict: in which interval must x lie?

For x ≥ 0 the left side is not positive while the right side is. For x ≤ −1/2 the left side is positive while the right side is not. A solution therefore has −1/2 < x < 0. There both sides are positive and may be squared:

x²(1 + x + x²) = (x + 1/2)²(1 + x²).

The terms in x⁴ and x³ cancel. What remains is

x² + 4x + 1 = 0.

The root in the interval is

x₀ = −2 + √3 = −0.2679.

The corresponding field is −x₀Bs = 11.956 mT.

The quadratic equation also simplifies the radicands: 1 + x₀² = −4x₀ and 1 + x₀ + x₀² = −3x₀. With −x₀ = 2 − √3,

f(x₀) = (1/2)(2 + √3) √(2 − √3) = (1/2) √(2 + √3) = 0.96593.

Step 6. Is it a minimum, and how does the nucleus move it?

Differentiating a root twice gives

d²/dx² √(1 + 2qx + x²) = (1 − q²)/(1 + 2qx + x²)^(3/2).

This is positive for q = 0 and for q = 1/2, so f is convex and the turning point is a minimum. Its curvature there is

K = f″(x₀) = (1/2)[1/8 + 1/(4√3)] (2 + √3)^(3/2) = 0.9709.

Pause and predict: does a positive γ move the minimum to a higher or a lower field?

The condition is now f′(x) = γ. To first order in γ,

x₁ = x₀ + γ/K.

Thus x₁ is less negative than x₀, and the field is lower:

B₁ = Bs(−x₀ − γ/K) = 11.946 mT.

At a stationary point a small displacement of x does not change f to first order. The frequency therefore needs the direct nuclear term alone:

ν₁ = ν₀[f(x₀) − γx₀] = 1207.479 MHz.

Step 7. How much does a field error matter?

Near the minimum,

ν ≈ ν₁ + (C/2)(B − B₁)²,  C = ν₀K/Bs² = 610 kHz/mT².

The applied field of 11.9 mT is below B₁ by 0.046 mT. The frequency there is higher than ν₁ by

(C/2)(B − B₁)² = 640 Hz.

Pause and predict: which matters more at 11.9 mT for the error δB, the slope or the curvature?

The slope is C(B − B₁) = −28 kHz/mT. Its contribution is C|B − B₁|δB = 28 Hz, larger than the curvature contribution CδB²/2 = 0.30 Hz. At B₁ the slope vanishes and the curvature contribution remains.

For the line (2,0)–(1,0), differentiating ν₀√(1 + x²) gives the first-order shift

ν₀ |x| δB/[Bs √(1 + x²)] = 7220 Hz at 11.9 mT.

Sizes of the shifts for δB = 0.001 mT:
  (2,0)–(1,+1) at B₁: 0.30 Hz
  (2,0)–(1,+1) at 11.9 mT: 28 Hz
  (2,0)–(1,0) at 11.9 mT: 7220 Hz

Step 8. Test yourself on the partner line

Pause and predict: what changes for the line (2,+1)–(1,0)?

The same two roots appear, but the state with m = +1 now belongs to F = 2. The nuclear term changes sign, and ν/ν₀ = f(x) + γx. The minimum moves the other way, to

B = Bs(−x₀ + γ/K) = 11.966 mT,

and its frequency is ν₀[f(x₀) + γx₀] = 1207.335 MHz.

ANSWER

(a) For |m| ≤ I − 1/2 the energies are given by the Breit-Rabi formula of Step 1. For m = ±(I + 1/2) they are hAI/2 ± μB B (gJ/2 + gI I).

(b) The Δm = 0 lines are stationary at x = −m/(I + 1/2): at zero field for m = 0 and at 22.3 mT for m = +1. The line (1,−1)–(2,+1) is stationary at 0.0256 mT, to leading order in γ.

(c) The line (2,0)–(1,+1) has its minimum at B₁ = 11.946 mT, with ν₁ = 1207.479 MHz, to first order in γ.

(d) A field error of 0.001 mT shifts this line by 0.30 Hz at B₁ and, through the slope, by 28 Hz in size at 11.9 mT. The line (2,0)–(1,0) shifts by 7220 Hz at 11.9 mT.